# Transmission eigenvalues of a perfect ribbon with one on-site impurity: verification in Python

```python
# RESULT UNDER TEST
# One site of a perfect ribbon with N open channels is shifted in energy by U.
# Then t = 1 - i*tau*b*b^dagger, so at least N-1 eigenvalues of t^dagger t are 1
# and the remaining one is T1 = |1 - i*tau*g_plus|^2.
#   H0, V      : column block; hopping from column j+1 to column j (eV)
#   G0, G      : retarded Green functions without and with the impurity (1/eV)
#   tau        : U / (1 - U*G0_00), 0 being the impurity site (eV)
#   b_m        : complex conjugate of the amplitude on the impurity site of the
#                right-moving open mode m, normalised to unit flux
#   g_plus/g_minus : summed weights of right/left movers on that site (1/eV)
# The independent road is wave matching, which uses no Green function.
import numpy as np
from scipy import constants, linalg


def ribbon(rows, hopping, flux=0.0):
    """Square-lattice ribbon; flux is in flux quanta per plaquette."""
    H0 = -hopping * (np.eye(rows, k=1) + np.eye(rows, k=-1)).astype(complex)
    V = -hopping * np.diag(np.exp(2j * np.pi * flux * np.arange(rows)))
    return H0, V


def bloch_modes(E, H0, V):
    """Right-going and left-going modes, open ones first, at unit flux."""
    M = len(H0)
    one, zero = np.eye(M), np.zeros((M, M))
    A = np.block([[zero, one], [-V.conj().T, E * one - H0]])
    B = np.block([[one, zero], [zero, V]])
    factors, vectors = linalg.eig(A, B)
    open_modes, closed_modes = {1: [], -1: []}, {1: [], -1: []}
    for lam, vec in zip(factors, vectors.T):
        phi = vec[:M] / np.linalg.norm(vec[:M])
        if abs(abs(lam) - 1) < 1e-8:
            v = -2 * np.imag(lam * (phi.conj() @ V @ phi))
            side = 1 if v > 0 else -1
            open_modes[side].append((lam, phi / np.sqrt(abs(v)), abs(v)))
        else:
            side = 1 if abs(lam) < 1 else -1
            closed_modes[side].append((lam, phi, 0.0))
    result = {}
    for side in (1, -1):
        open_modes[side].sort(key=lambda m: -side * np.angle(m[0]))
        modes = open_modes[side] + closed_modes[side]
        assert len(modes) == M
        result[side] = (np.array([m[1] for m in modes]).T,
                        np.array([m[0] for m in modes]),
                        np.array([m[2] for m in open_modes[side]]))
    assert len(open_modes[1]) == len(open_modes[-1])
    return result


def decimated_self_energy(E, H0, V, eta=1e-6):
    """Self-energy of a semi-infinite lead reached through V, by decimation."""
    z = (E + 1j * eta) * np.eye(len(H0))
    surface, bulk = H0.copy(), H0.copy()
    alpha, beta = V.copy(), V.conj().T.copy()
    for _ in range(40):
        g = np.linalg.inv(z - bulk)
        surface = surface + alpha @ g @ beta
        bulk = bulk + alpha @ g @ beta + beta @ g @ alpha
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
    return V @ np.linalg.inv(z - surface) @ V.conj().T


def wave_matching(E, H0, V, potential):
    """t, r and the wave in the region, from the Schroedinger equation alone."""
    K, M = potential.shape
    modes = bloch_modes(E, H0, V)
    (right, lam_r, speeds), (left, lam_l, _) = modes[1], modes[-1]
    N = len(speeds)
    size = (K + 2) * M
    matrix = np.zeros((size, size), complex)
    source = np.zeros((size, N), complex)
    r_part, t_part = slice(0, M), slice((K + 1) * M, size)

    def column(j):
        return slice((j + 1) * M, (j + 2) * M)

    matrix[r_part, column(0)] = np.eye(M)
    matrix[r_part, r_part] = -left
    source[r_part] = right[:, :N]
    matrix[t_part, column(K - 1)] = np.eye(M)
    matrix[t_part, t_part] = -right
    for j in range(K):
        row = column(j)
        matrix[row, row] = E * np.eye(M) - H0 - np.diag(potential[j])
        if j > 0:
            matrix[row, column(j - 1)] = -V.conj().T
        else:
            matrix[row, r_part] = -V.conj().T @ (left / lam_l)
            source[row] = V.conj().T @ (right / lam_r)[:, :N]
        if j < K - 1:
            matrix[row, column(j + 1)] = -V
        else:
            matrix[row, t_part] = -V @ (right * lam_r)
    x = np.linalg.solve(matrix, source)
    return x[t_part][:N], x[r_part][:N], x[M:(K + 1) * M].reshape(K, M, N)


def study(E, H0, V, site, U):
    """Test each link of the argument for one impurity and return the numbers."""
    M = len(H0)
    modes = bloch_modes(E, H0, V)
    (right, lam_r, speeds), (left, lam_l, _) = modes[1], modes[-1]
    N = len(speeds)
    sigma_R = V @ (right * lam_r) @ np.linalg.inv(right)
    sigma_L = V.conj().T @ (left / lam_l) @ np.linalg.inv(left)
    # tolerance set by the finite imaginary energy of the decimation
    assert np.allclose(sigma_R, decimated_self_energy(E, H0, V), atol=3e-5)
    assert np.allclose(sigma_L, decimated_self_energy(E, H0, V.conj().T),
                       atol=3e-5)
    gamma_R = 1j * (sigma_R - sigma_R.conj().T)
    gamma_L = 1j * (sigma_L - sigma_L.conj().T)
    for gamma in (gamma_L, gamma_R):
        assert np.sum(np.linalg.eigvalsh(gamma) > 1e-8) == N

    clean_inverse = E * np.eye(M) - H0 - sigma_L - sigma_R
    shift = np.zeros((M, M), complex)
    shift[site, site] = U
    G0 = np.linalg.inv(clean_inverse)
    G = np.linalg.inv(clean_inverse - shift)
    singular = np.linalg.svd(G - G0, compute_uv=False)
    assert singular[1] < 1e-9 * singular[0]          # rank-one change of G

    phi = right[:, :N]
    assert np.allclose(1j * G0 @ gamma_L @ phi, phi, atol=1e-8)
    assert np.allclose(1j * phi.conj().T @ gamma_R @ G0, phi.conj().T, atol=1e-8)

    beta = right[site, :N]
    g_plus = np.sum(abs(beta)**2)
    g_minus = np.sum(abs(left[site, :N])**2)
    G00 = G0[site, site]
    assert np.isclose(-2 * G00.imag, g_plus + g_minus, atol=1e-8)
    tau = U / (1 - U * G00)

    potential = np.zeros((1, M), complex)
    potential[0, site] = U
    t, r, wave = wave_matching(E, H0, V, potential)
    fisher_lee = 1j * phi.conj().T @ gamma_R @ G @ gamma_L @ phi
    assert np.allclose(t, fisher_lee, atol=1e-7)
    assert np.allclose(t, np.eye(N) - 1j * tau * np.outer(beta.conj(), beta),
                       atol=1e-7)
    values, mixtures = np.linalg.eigh(t.conj().T @ t)
    caroli = np.trace(gamma_L @ G.conj().T @ gamma_R @ G).real
    assert np.isclose(caroli, values.sum(), atol=1e-7)

    odd = np.argmax(abs(values - 1))
    others = np.delete(np.arange(N), odd)
    assert np.all(abs(values[others] - 1) < 1e-8)     # N-1 perfect channels
    assert np.isclose(values[odd], abs(1 - 1j * tau * g_plus)**2, atol=1e-7)
    node = np.max(abs(wave[0, site] @ mixtures[:, others])) if N > 1 else 0.0
    assert node < 1e-7                                # they avoid the impurity
    per_mode = np.sum(abs(t)**2, axis=0)
    if abs(np.imag(U)) == 0:
        assert np.allclose(t.conj().T @ t + r.conj().T @ r, np.eye(N), atol=1e-7)
        assert np.isclose(values[odd], 1 - abs(tau)**2 * g_plus * g_minus,
                          atol=1e-7)
        assert np.allclose(per_mode, 1 - abs(tau)**2 * g_minus * abs(beta)**2,
                           atol=1e-7)
    return dict(N=N, T1=values[odd], values=values, tau=tau, G00=G00,
                g_plus=g_plus, g_minus=g_minus, weights=abs(beta)**2,
                speeds=speeds, per_mode=per_mode, node=node,
                site_wave=abs(wave[0, site] @ mixtures[:, odd]),
                worst=np.max(abs(values[others] - 1)) if N > 1 else 0.0,
                rank_ratio=singular[1] / singular[0])


def show(label, numbers, unit="", form=".4f"):
    text = " ".join(format(x, form) for x in np.atleast_1d(numbers))
    print(f"{label}: {text} {unit}".rstrip())


# ---- worked example -------------------------------------------------------
rows, hopping, energy, site, U = 6, 1.0, -1.0, 1, -2.0
H0, V = ribbon(rows, hopping)
main = study(energy, H0, V, site, U)
N = main["N"]
assert np.isclose(main["g_plus"], main["g_minus"], atol=1e-8)

# Re G0_00 of this ribbon from its closed transverse modes alone
n = np.arange(1, rows + 1)
offset = energy + 2 * hopping * np.cos(n * np.pi / (rows + 1))
profile = 2 / (rows + 1) * np.sin(n * np.pi * (site + 1) / (rows + 1))**2
closed = abs(offset) > 2 * hopping
closed_sum = np.sum(np.sign(offset[closed]) * profile[closed]
                    / np.sqrt(offset[closed]**2 - 4 * hopping**2))
assert np.isclose(closed_sum, main["G00"].real, atol=1e-8)

U_block = 1 / main["G00"].real
blocked = study(energy, H0, V, site, U_block)
assert blocked["T1"] < 1e-9
repulsive = study(energy, H0, V, site, -U)
vacancy = study(energy, H0, V, site, 1e6)

# ---- cases that could break the statement ---------------------------------
flux = 0.05
field = study(energy, *ribbon(rows, hopping, flux), site, U)
assert abs(field["g_plus"] - field["g_minus"]) > 1e-3
U_absorbing = U - 0.5j
absorbing = study(energy, H0, V, site, U_absorbing)
study(0.3, *ribbon(7, hopping), 3, 0.8)

# A rank-one change with independent vectors protects only N-2 values.
a = np.array([0.3, -0.2, 0.5, 0.1])
c = np.array([0.4, 0.6, -0.1, 0.2])
generic = np.linalg.svd(np.eye(4) + np.outer(a, c), compute_uv=False)**2
assert np.sum(abs(generic - 1) < 1e-10) == 2
assert generic.max() > 1.01 and generic.min() < 0.99

# Two impurities, and one impurity whose potential reaches its neighbours.
pair = np.zeros((3, rows), complex)
pair[0, 1] = pair[2, 3] = U
t_pair = wave_matching(energy, H0, V, pair)[0]
T_pair = np.linalg.eigvalsh(t_pair.conj().T @ t_pair)
assert np.sum(abs(T_pair - 1) < 1e-8) == N - 2
tail_fraction = 0.1
tail = np.zeros((3, rows), complex)
tail[1, site] = U
for j, y in ((0, site), (2, site), (1, site - 1), (1, site + 1)):
    tail[j, y] = tail_fraction * U
t_tail = wave_matching(energy, H0, V, tail)[0]
T_tail = np.linalg.eigvalsh(t_tail.conj().T @ t_tail)
assert np.sum(abs(T_tail - 1) < 1e-8) < N - 1

quantum = 2 * constants.e**2 / constants.h * 1e6

print("INPUT")
show("rows; impurity row; open channels N", [rows, site + 1, N], "", "d")
show("hopping; energy E; impurity shift U", [hopping, energy, U], "eV", ".2f")
print("CLEAN RIBBON (open modes 1..N)")
show("velocities dE/dk, k per column", main["speeds"], "eV")
show("weights |beta_n|^2 on the impurity site", main["weights"], "1/eV")
show("g_plus = g_minus", main["g_plus"], "1/eV")
show("Re G0_00; Im G0_00", [main["G00"].real, main["G00"].imag], "1/eV")
show("Re G0_00 from closed modes alone", closed_sum, "1/eV")
print("WITH THE IMPURITY")
show("second/first singular value of G-G0", main["rank_ratio"], "", ".0e")
show("Re tau; Im tau", [main["tau"].real, main["tau"].imag], "eV")
show("transmission eigenvalues (wave matching)", main["values"], "", ".6f")
show("largest distance of the N-1 others from 1", main["worst"], "", ".0e")
show("T1 from the closed formula",
     abs(1 - 1j * main["tau"] * main["g_plus"])**2, "", ".6f")
show("transmission of each separate mode", main["per_mode"])
show("largest |wave| on impurity, N-1 mixtures", main["node"], "eV^-1/2", ".0e")
show("|wave| on impurity, remaining mixture", main["site_wave"], "eV^-1/2")
show("sum of eigenvalues", main["values"].sum())
show("conductance clean; with impurity (2 spins)",
     [quantum * N, quantum * main["values"].sum()], "microsiemens", ".2f")
print("OTHER STRENGTHS, SAME SITE")
show("U that blocks one channel fully", U_block, "eV")
show("T1 at that U", blocked["T1"], "", ".0e")
show("T1 for U of opposite sign", repulsive["T1"])
show("T1 for U = 1e6 eV (near-vacancy)", vacancy["T1"])
print("OTHER CASES")
show("flux per plaquette", flux, "flux quanta", ".2f")
show("with flux: g_plus; g_minus", [field["g_plus"], field["g_minus"]], "1/eV")
show("with flux: eigenvalues", field["values"])
show("absorbing site: Re U; Im U",
     [U_absorbing.real, U_absorbing.imag], "eV", ".2f")
show("absorbing site: eigenvalues", absorbing["values"])
show("1 + a c^T, independent a, c: squared sing. values", generic)
show("two impurities: eigenvalues", T_pair)
show("tail on four neighbours, fraction of U", tail_fraction, "", ".2f")
show("impurity with tail: eigenvalues", T_tail, "", ".6f")
show("impurity with tail: 1 - eigenvalues", 1 - T_tail, "", ".1e")
print("finished without a failed check")
```

Running it gives:

```
INPUT
rows; impurity row; open channels N: 6 2 4
hopping; energy E; impurity shift U: 1.00 -1.00 -2.00 eV
CLEAN RIBBON (open modes 1..N)
velocities dE/dk, k per column: 1.8322 1.9847 1.9215 1.3827 eV
weights |beta_n|^2 on the impurity site: 0.0953 0.1368 0.0280 0.0389 1/eV
g_plus = g_minus: 0.2990 1/eV
Re G0_00; Im G0_00: -0.3542 -0.2990 1/eV
Re G0_00 from closed modes alone: -0.3542 1/eV
WITH THE IMPURITY
second/first singular value of G-G0: 2e-16
Re tau; Im tau: -1.3175 -2.7014 eV
transmission eigenvalues (wave matching): 0.192146 1.000000 1.000000 1.000000
largest distance of the N-1 others from 1: 1e-15
T1 from the closed formula: 0.192146
transmission of each separate mode: 0.7425 0.6304 0.9244 0.8949
largest |wave| on impurity, N-1 mixtures: 1e-15 eV^-1/2
|wave| on impurity, remaining mixture: 0.8218 eV^-1/2
sum of eigenvalues: 3.1921
conductance clean; with impurity (2 spins): 309.92 247.33 microsiemens
OTHER STRENGTHS, SAME SITE
U that blocks one channel fully: -2.8236 eV
T1 at that U: 1e-16
T1 for U of opposite sign: 0.8908
T1 for U = 1e6 eV (near-vacancy): 0.5838
OTHER CASES
flux per plaquette: 0.05 flux quanta
with flux: g_plus; g_minus: 0.6072 0.3055 1/eV
with flux: eigenvalues: 0.2182 1.0000 1.0000 1.0000
absorbing site: Re U; Im U: -2.00 -0.50 eV
absorbing site: eigenvalues: 0.1464 1.0000 1.0000 1.0000
1 + a c^T, independent a, c: squared sing. values: 1.5586 1.0000 1.0000 0.6037
two impurities: eigenvalues: 0.1172 0.7287 1.0000 1.0000
tail on four neighbours, fraction of U: 0.10
impurity with tail: eigenvalues: 0.244822 0.985820 0.998809 1.000000
impurity with tail: 1 - eigenvalues: 7.6e-01 1.4e-02 1.2e-03 4.1e-08
finished without a failed check
```
